# Electron capture time of an empty trap and its first corrections

A rectifying (Schottky) metal contact on an n-type semiconductor repels electrons from the layer beneath it. Under reverse bias this depleted layer widens, and if the bias lasts long enough, deep traps inside it lose their electrons. If the bias is then switched to zero, the layer shrinks and free electrons flood back over some of the empty traps. How long does such a trap wait for an electron?

Take a capture cross section $\sigma=10^{-15}\ \mathrm{cm^2}$, a thermal speed $v=2\times10^{7}$ cm/s and an electron density $n_0=10^{16}\ \mathrm{cm^{-3}}$. The leading estimate is 5 ns. It belongs to a limit in which several ratios are small, and each ratio brings its own correction.

## Leading order: a constant density of independent electrons

Treat the trap as a target of area $\sigma$. An electron of speed $u$ is captured within a short time $dt$ if the trap lies in the volume $\sigma u\,dt$ that the target area sweeps out along the electron's path. With $n_0$ electrons per unit volume, arriving independently, the capture probability in $dt$ is the average over speeds,

$$
n_0\sigma\langle u\rangle\,dt=\sigma v n_0\,dt .
$$

So $v$ is the mean speed, not the root-mean-square speed. We assume here that $\sigma$ does not depend on speed.

Let $P(t)$ be the probability that the trap is still empty. It falls because empty traps capture:

$$
\frac{dP}{dt}=-\sigma v n_0P,\qquad P(0)=1
\quad\Longrightarrow\quad P=e^{-t/\tau_0},\qquad \tau_0=\frac{1}{\sigma v n_0}.
$$

The probability density of the capture moment is $-dP/dt=e^{-t/\tau_0}/\tau_0$, and the mean wait is

$$
\int_0^\infty \frac{t}{\tau_0}e^{-t/\tau_0}dt=\tau_0 .
$$

For the given values,

$$
\sigma v=2\times10^{-8}\ \mathrm{cm^3/s},\qquad
\sigma v n_0=2\times10^{8}\ \mathrm{s^{-1}},\qquad
\tau_0=5\ \mathrm{ns}.
$$

For many identical traps the filled fraction is $f=1-e^{-t/\tau_0}$, so reaching a fraction $f$ takes $\tau_0\ln[1/(1-f)]$. This is 3.5 ns for half the traps, 11.5 ns for 90% and 23 ns for 99%. A filling pulse of 5 ns leaves a fraction $1/e$, about 37%, empty.

The rate was tested by simulating independent point electrons with Maxwellian velocities around an absorbing sphere, in 20,000 runs. The simulated rate was 0.986 of the formula, with a statistical uncertainty near 1%. The root-mean-square speed is 1.085 times the mean speed, so using it would have predicted a rate about 10% above the simulated one.

**Is the speed reasonable?** With $a=m/2kT$, the Maxwell distribution gives

$$
v=4\pi\left(\frac a\pi\right)^{3/2}\int_0^\infty u^3e^{-au^2}du
=4\pi\left(\frac a\pi\right)^{3/2}\frac{1}{2a^2}
=\frac{2}{\sqrt{\pi a}}=\sqrt{\frac{8kT}{\pi m}} .
$$

A mass of 0.28 electron masses, a rough value for Ga2O3, gives $2.03\times10^7$ cm/s at 300 K. The capture time would then be 4.9 ns.

## First correction: the traps use up electrons

The leading estimate holds the electron density fixed. Yet each capture turns a free electron into a bound one. The total charge in the region does not change, so neutral material has no reason to draw in a replacement. If the trap density is $N_t$ and all traps start empty,

$$
n=n_0-N_tf=n_0(1-rf),\qquad r=\frac{N_t}{n_0}.
$$

Measure time as $s=t/\tau_0$. The filling equation becomes

$$
\frac{df}{ds}=(1-rf)(1-f),\qquad f(0)=0 .
$$

For $r\ne1$, separate the variables and use the identity

$$
\frac{1}{(1-rf)(1-f)}=\frac{1}{1-r}\left[\frac{1}{1-f}-\frac{r}{1-rf}\right],
$$

which holds because $(1-rf)-r(1-f)=1-r$. Integration from 0 to $f$ gives

$$
s=\frac{1}{1-r}\left[\ln\frac{1}{1-f}+\ln(1-rf)\right].
$$

Now let $r$ be small at fixed $f$, and write $L=\ln[1/(1-f)]$. To first order, $\ln(1-rf)=-rf$ and $1/(1-r)=1+r$, so

$$
s=(1+r)(L-rf)+O(r^2)=L+r(L-f)+O(r^2).
$$

The correction is positive because $L>f$ for $0<f<1$: a falling electron density slows the filling. For the $1/e$ time, $L=1$ and $f=1-1/e$, hence

$$
t_{1/e}=\tau_0\left[1+\frac{r}{e}+O(r^2)\right].
$$

For $N_t=10^{14}\ \mathrm{cm^{-3}}$, $r=0.01$ and the increase is $0.01/e$, or 0.37% of $\tau_0$. This relative correction is smaller than $r$ because the density has its full value at the start and falls only as the traps fill.

Solving the expansion for the empty fraction shows where it needs care. To first order we may put $f=1-e^{-s}$ in the correction term, so that $L=s-r(s-1+e^{-s})$ and

$$
1-f=e^{-L}\simeq e^{-s}\left[1+r(s-1+e^{-s})\right].
$$

The term $rs$ grows with time. This form therefore requires $rs\ll1$ as well as $r\ll1$. At late times the full solution decays as $e^{-(1-r)s}$, since the density has dropped to $n_0(1-r)$.

**The opposite case, $r=1$.** There are now as many traps as electrons, and the equation is $df/ds=(1-f)^2$. Its solution is

$$
\frac{1}{1-f}-1=s,\qquad 1-f=\frac{1}{1+s}.
$$

The exponential has become a slow power law, because the last empty traps compete for the last free electrons. The $1/e$ time is $(e-1)\tau_0\simeq1.72\,\tau_0$. For $r>1$ the electrons run out before all traps are full.

## Emission during filling

A filled trap can also release its electron. Let the emission rate be $\sigma v n_1$, which defines $n_1$. At constant $n_0$,

$$
\frac{df}{dt}=\sigma v\left[n_0(1-f)-n_1f\right]
=\sigma v n_0-\sigma v(n_0+n_1)f .
$$

The solution that starts from empty traps is

$$
f=\frac{n_0}{n_0+n_1}\left[1-e^{-\sigma v(n_0+n_1)t}\right].
$$

Emission shortens the relaxation time to $\tau_0/(1+n_1/n_0)$, but it also lowers the final occupancy. The initial filling rate is unchanged.

In equilibrium, capture and emission must balance. For a trap degeneracy factor of one and a non-degenerate band this gives $n_1=N_ce^{-E_t/kT}$, where $N_c$ is the effective density of band states and $E_t$ the trap depth below the band. With $N_c=3.72\times10^{18}\ \mathrm{cm^{-3}}$, $E_t=0.8$ eV and $kT=0.02585$ eV, $n_1=1.35\times10^5\ \mathrm{cm^{-3}}$. The ratio $n_1/n_0$ is about $10^{-11}$, and the emission time is 370 s. In neutral material, emission is therefore negligible during filling. For a trap shallow enough that $n_1\sim n_0$, it would not be.

## The position of the trap: the largest correction

So far the trap has been in neutral material. Near the depletion edge the bands bend upward by $\phi kT$, and the local density is $n_0e^{-\phi}$. At fixed $\sigma$ and $v$,

$$
\tau(\phi)=\tau_0e^{\phi}=\tau_0(1+\phi+\cdots)\qquad(\phi\ll1).
$$

To turn $\phi$ into distance, let $x$ increase towards the metal and let the fixed positive charge density be $qn_0$, assuming shallow, fully ionised donors and neglecting the trap charge. The net charge density is $qn_0(1-e^{-\phi})$, and the electrostatic potential is $-(kT/q)\phi$. Poisson's equation, with its two minus signs cancelling, reads

$$
\phi''=\frac{1-e^{-\phi}}{L_D^2},\qquad L_D^2=\frac{\varepsilon kT}{q^2n_0}.
$$

Multiply by $\phi'$ and integrate from the neutral region, where $\phi=\phi'=0$:

$$
\phi'^2=\frac{2}{L_D^2}\left(\phi+e^{-\phi}-1\right).
$$

The two limits are different in kind:

- For $\phi\ll1$, the bracket is $\phi^2/2$, so $\phi'=\phi/L_D$. The correction to $\tau_0$ dies away exponentially into the neutral material, over a length $L_D$.
- For $\phi\gg1$, $\phi'\simeq\sqrt{2(\phi-1)}/L_D$. The bending is then parabolic in distance, and the capture time rises very steeply towards the metal.

With relative permittivity 10, $L_D=37.8$ nm. For a built-in voltage of 1 V, the surface bending is $\phi_s=1/0.02585=38.7$, and the depletion width at zero bias is

$$
W=L_D\sqrt{2(\phi_s-1)}=328\ \mathrm{nm}.
$$

Integrating $dx=d\phi/\phi'$ with the full bracket shows that $\tau$ comes within 10% of its neutral value only at depths beyond 401 nm from the metal. Nearer the metal, it climbs from 10 ns to 500 ns across a layer 95 nm wide. The value of 5 ns therefore does not describe all traps under the contact. Within about 66 nm of the metal, the local electron density is even below $n_1$: emission there outpaces capture, and most traps stay empty at zero bias.

The neglected trap charge matters more here than in neutral material, because it shifts $\phi$ and $\tau$ depends on $e^{\phi}$. For $r=0.01$, filling the traps widens the layer slightly. This lengthens the capture time at a fixed depth by about 4% where $\tau$ is 10 ns and about 9% where it is 500 ns, against 1% in neutral material.

This picture needs the electron distribution to settle faster than the traps fill. In neutral material a charge imbalance decays in the dielectric relaxation time $\varepsilon/(qn_0\mu)=5.5$ ps, for a mobility $\mu=100\ \mathrm{cm^2/Vs}$. That is about a thousandth of $\tau_0$.

## When electrons must diffuse to the trap

Capture also thins out the electrons around the trap. As an estimate, describe their motion by diffusion outside a sphere of radius $R$ with $\pi R^2=\sigma$. Let $Kn_0$ be the steady capture rate. The inward current is the same through every sphere, $4\pi r^2D\,dn/dr=Kn_0$, so

$$
n(r)=n_0\left(1-\frac{K}{4\pi Dr}\right).
$$

At the surface the capture rate must also equal $\sigma v\,n(R)$. Equating the two gives

$$
K=\sigma v\left(1-\frac{K}{4\pi DR}\right)
\;\Longrightarrow\;
K=\frac{\sigma v}{1+\delta},\qquad
\delta=\frac{\sigma v}{4\pi DR},
$$

and the capture time becomes $\tau_0(1+\delta)$. For $\delta\gg1$ it tends to $1/(4\pi DRn_0)$: transport, not thermal speed, then sets the rate.

Here $D=2.59\ \mathrm{cm^2/s}$ and $R=0.178$ nm, which give $\delta=3.5\%$. This number indicates a size and no more. The kinetic estimate $D\sim\ell v/3$ gives a mean free path $\ell\sim4$ nm, much longer than $R$, so the diffusion equation is not valid close to the trap. For classical point electrons with $\ell\gg R$ and isotropic scattering, kinetic theory gives a leading correction of $R/(3\ell)$, or 1.5%, less than half the diffusion estimate. Real electrons here have a thermal wavelength $h/\sqrt{2\pi mkT}\simeq8$ nm, longer than both $R$ and $\ell$, so neither number is a reliable correction for a real trap.

## Reading the estimate for a real contact

The parameters resemble a lightly doped Ga2O3 Schottky diode. The mass, permittivity, mobility, trap depth and built-in voltage are rough typical values; $\sigma$ is assumed, not assigned to a particular defect. Since $\tau_0\propto1/\sigma$, a tenfold error in $\sigma$ is a tenfold error in time, far more than the percent-level corrections for traps in neutral material. A real diode also breaks the assumption that all traps sit in neutral material. Near the depletion edge, the capture time rises from twice to a hundred times $\tau_0$ within 95 nm, and it continues to rise towards the metal.

The circuit matters too. An area of $10^{-3}\ \mathrm{cm^2}$ gives a zero-bias capacitance of 27 pF, and with 50 ohm in series the circuit time is 1.35 ns. This small-signal time is 27% of $\tau_0$, but traps near the depletion edge see their final electron density only when the remaining bias is below about $kT/q$. With the voltage-dependent capacitance, that takes about 5 ns from 2 V reverse bias and about 6 ns from 10 V, as long as $\tau_0$ itself. The arrival of the bias therefore cannot be treated as instantaneous in a measurement of 5 ns.

Other effects are smaller:

- Making the mass 10% larger along one axis lengthens $\tau_0$ by 1.6%.
- Fermi statistics changes the relation between density and Fermi level by 0.1%.
- Breakdown plays no part at moderate bias: away from the contact edges, the peak field is 0.059 MV/cm at zero bias and about 0.2 MV/cm at 10 V reverse bias, against a rough breakdown field of 8 MV/cm.

At 400 K, with $\sigma$ and $n_0$ held fixed, the higher speed reduces the capture time to $5\sqrt{300/400}=4.3$ ns. The emission time falls much further, from 370 s to 0.09 s, but remains far longer than the filling time. If $\sigma$ itself depends on temperature, that dependence must be included separately. The values used here are collected in the numerical output below.

## Calculated quantities

```
cross section: 1.0e-15 cm2
thermal speed used: 2.0e+07 cm/s
electron density: 1.0e+16 cm-3
capture coefficient: 2.00e-08 cm3/s
capture rate: 2.00e+08 1/s
capture time: 5.00 ns
time to fill 50 percent: 3.47 ns
time to fill 90 percent: 11.51 ns
time to fill 99 percent: 23.03 ns
simulated rate / formula: 0.986
rms speed / mean speed: 1.085
temperature: 300 K
Ga2O3 mass, rough: 0.28 electron masses
Maxwell mean speed: 2.034e+07 cm/s
capture time with that speed: 4.92 ns
trap depth, rough: 0.80 eV
thermal energy: 0.02585 eV
band density of states: 3.72e+18 cm-3
emission density n1: 1.35e+05 cm-3
emission time: 370 s
higher temperature: 400 K
capture time when hot: 4.33 ns
emission time when hot: 0.0909 s
relative permittivity, rough: 10
built-in voltage, rough: 1.0 V
Debye length: 37.8 nm
zero-bias depletion width: 328 nm
depth where tau is 1.1 x bulk: 401 nm
tail from 10 to 500 ns: 95 nm wide
trap density: 1.0e+14 cm-3
supply shift of 1/e time: +0.37 percent
mobility, rough: 100 cm2/Vs
diffusivity: 2.59 cm2/s
capture radius: 0.178 nm
diffusion shift of tau: +3.5 percent
Fermi-statistics shift: +0.10 percent
mass excess on one axis: 10 percent
anisotropy shift of tau: +1.6 percent
dielectric relaxation time: 5.53 ps
diode area: 1.0e-03 cm2
series resistance: 50 ohm
zero-bias capacitance: 27.0 pF
circuit time: 1.35 ns
peak field at zero bias: 0.059 MV/cm
breakdown field, rough: 8 MV/cm
```
